# Where quasineutrality ends in the planar collisionless Tonks-Langmuir plasma: verification in Python

```python
"""
Planar collisionless Tonks-Langmuir plasma, ions born at rest.
Result under test: quasineutrality ends at eta_b = 0.854, the first root of
2 sqrt(eta) D(sqrt(eta)) = 1, with D the Dawson function.
eta = -e phi / Te (midplane zero), y = sqrt(eta), c_s = sqrt(Te/M),
s = nu x / (sqrt(2) c_s), ionization rate = nu n_e, n_e = n0 exp(-eta).
G(y) = exp(-eta) ds/dy is the scaled ion birth rate per unit y.
Densities are in units of n0; the scaled Debye length has the units of s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import dawsn, erfc, exp1

pi = np.pi


def birth_rate(y):
    return 2 / pi * (1 - 2 * y * dawsn(y))


def position(y):
    return np.exp(y**2) / pi * (y + (1 - 2 * y**2) * dawsn(y))


def integrate(function, low, high):
    return quad(function, low, high, epsabs=1e-10, epsrel=1e-9, limit=200)[0]


def march(debye, y_max, cells):
    """Solve Poisson's equation with free-falling ions, marching in potential.

    G is constant in each cell. debye = 0 imposes exact quasineutrality.
    Returns eta at cell ends, G in cells, s and n_i - n_e at cell ends.
    """
    y = np.linspace(0, y_max, cells + 1)
    eta = y**2
    rate = np.zeros(cells)
    excess = np.zeros(cells)
    half_field_squared = 0.0
    for j in range(1, cells + 1):
        weights = np.diff(np.arcsin(y[:j + 1] / y[j]))
        earlier_ions = weights[:-1] @ rate[:j - 1]
        w = weights[-1]
        electrons = np.exp(-eta[j])
        if debye == 0:
            rate[j - 1] = (electrons - earlier_ions) / w
        else:
            step = eta[j] - eta[j - 1]
            a = 2 * debye**2 * eta[j] * electrons**2 / step
            k = earlier_ions - electrons + debye**2 * half_field_squared / step
            top = 1.01 * (abs(k) / w + (a / w)**(1 / 3))
            rate[j - 1] = brentq(lambda g: g * g * (w * g + k) - a, 0, top,
                                 xtol=1e-15, rtol=1e-12, maxiter=300)
            half_field_squared = 2 * eta[j] * electrons**2 / rate[j - 1]**2
        excess[j - 1] = earlier_ions + w * rate[j - 1] - electrons
    middle = (y[1:] + y[:-1]) / 2
    s = np.cumsum(rate * np.exp(middle**2)) * (y[1] - y[0])
    return eta[1:], rate, s, excess


# Breakdown point from the derived formula
y_b = brentq(birth_rate, 0.5, 1.3, xtol=1e-15)
eta_b = y_b**2
s_b = position(y_b)
assert np.all(birth_rate(np.linspace(0, 0.999 * y_b, 500)) > 0)
assert birth_rate(1.01 * y_b) < 0

# The derived birth rate must reproduce the electron density
abel_error = 0.0
for eta_test in (0.05, 0.3, 0.6, eta_b):
    root = np.sqrt(eta_test)
    ions = integrate(lambda t: birth_rate(root * np.sin(t)), 0, pi / 2)
    abel_error = max(abel_error, abs(ions - np.exp(-eta_test)))
assert abel_error < 1e-8

# Direct numerical solution of the plasma equation, without Dawson function
cells = 1500
eta_grid, rate_num, _, _ = march(0, 1.1, cells)
y_mid = (np.arange(cells) + 0.5) * 1.1 / cells
first = int(np.argmax(rate_num < 0))
assert first > 0
fraction = rate_num[first - 1] / (rate_num[first - 1] - rate_num[first])
eta_b_num = (y_mid[first - 1] + fraction * (y_mid[1] - y_mid[0]))**2
assert abs(eta_b_num - eta_b) < 1e-3


# Position-space ion density for two ionization laws, rate ~ n_e**power
def uniform_position(y):
    return 2 / pi * dawsn(y)


source_error = 0.0
for power, place in ((0, uniform_position), (1, position)):
    for part in (0.5, 0.95):
        x = part * place(y_b)

        def potential(x_value):
            return brentq(lambda y: place(y) - x_value, 0, y_b,
                          xtol=1e-15)**2

        eta_here = potential(x)

        def contribution(angle):
            eta_birth = potential(x * np.sin(angle))
            return (np.exp(-power * eta_birth) * x * np.cos(angle)
                    / np.sqrt(eta_here - eta_birth))

        ions = quad(contribution, 0, pi / 2, epsabs=1e-8, epsrel=1e-8)[0]
        source_error = max(source_error, abs(ions - np.exp(-eta_here)))
assert source_error < 1e-6

# Width, flux, edge singularity and kinetic Bohm condition
s_quad = integrate(lambda y: np.exp(y**2) * birth_rate(y), 0, y_b)
assert abs(s_quad - s_b) < 1e-8
assert abs(s_quad - np.exp(eta_b) / (2 * pi * y_b)) < 1e-8
total_births = integrate(birth_rate, 0, y_b)
assert abs(total_births - 2 / pi * dawsn(y_b)) < 1e-8
flux = np.sqrt(2) * total_births
edge_density = np.exp(-eta_b)
mean_speed = flux / edge_density
curvature = np.exp(eta_b) / (2 * pi * eta_b**1.5)
delta = 1e-3
gap = s_b - position(np.sqrt(eta_b - delta))
assert abs(gap / (curvature * delta**2 / 2) - 1) < 0.01
inverse_square = quad(
    lambda t: birth_rate(y_b * np.sin(t)) / (2 * eta_b * np.cos(t)**2),
    0, pi / 2, epsabs=1e-8, epsrel=1e-8)[0] / edge_density
assert abs(inverse_square - 1) < 1e-6

# Poisson solution for shrinking Debye length
eta_low, eta_high = 0.5, 1.5
free_flight_excess = integrate(
    lambda y: birth_rate(y) / np.sqrt(eta_high - y**2), 0, y_b
) - np.exp(-eta_high)
assert free_flight_excess > 0
ratios = (0.04, 0.01, 0.0025, 0.000625)
below, above = [], []
for ratio in ratios:
    eta_p, _, _, excess = march(ratio * s_b, 1.3, 3000)
    below.append(np.interp(eta_low, eta_p, excess))
    above.append(np.interp(eta_high, eta_p, excess))
errors = np.abs(np.array(above) - free_flight_excess)
for i in range(len(ratios) - 1):
    assert 0 < below[i + 1] < below[i] / 4
    assert errors[i + 1] < 0.6 * errors[i]
assert errors[-1] < 0.06 * free_flight_excess

# Worked example: low-pressure argon source, rough round parameters
Te = 7.0                    # eV
n0 = 1e16                   # m^-3
L = 0.04                    # m
pressure = 0.3              # mTorr
gas_temperature = 300.0     # K
cross_section = 1e-18       # m^2, rough ion-neutral value
threshold = 15.8            # eV, rough argon ionization energy
outer_electrons = 6
e = const.e
mass = 39.948 * const.atomic_mass
c_s = np.sqrt(Te * e / mass)
nu = np.sqrt(2) * s_b * c_s / L
gas_density = pressure * 1e-3 * const.torr / (const.k * gas_temperature)
needed_rate = nu / gas_density
debye = np.sqrt(const.epsilon_0 * Te / (n0 * e))
ion_flux = flux * n0 * c_s

# Classical Thomson cross section averaged over a Maxwellian
rydberg = const.value('Rydberg constant times hc in eV')
bohr = const.value('Bohr radius')
electron_speed = np.sqrt(8 * Te * e / (pi * const.m_e))
thomson_rate = (4 * pi * bohr**2 * outer_electrons * rydberg**2 / Te
                * electron_speed * (np.exp(-threshold / Te) / threshold
                                    - exp1(threshold / Te) / Te))

# Floating wall for a full Maxwellian tail; sizes of neglected effects
eta_wall = np.log(electron_speed / 4 / (flux * c_s))
mean_free_path = 1 / (gas_density * cross_section)
mean_path = L * integrate(
    lambda y: (1 - position(y) / s_b) * birth_rate(y), 0, y_b) / total_births
survival = integrate(
    lambda y: np.exp(-L * (1 - position(y) / s_b) / mean_free_path)
    * birth_rate(y), 0, y_b) / total_births
eta_e, _, s_e, excess_e = march(debye / L * s_b, np.sqrt(eta_wall), 3000)
s_full_low = np.interp(eta_low, eta_e, s_e)
s_plasma_low = position(np.sqrt(eta_low))
assert abs(s_full_low / s_plasma_low - 1) < 0.01
x_edge = np.interp(eta_b, eta_e, s_e) / s_b * L
x_wall = s_e[-1] / s_b * L
edge_excess = np.interp(eta_b, eta_e, excess_e) / edge_density

print(f"breakdown y_b = {y_b:.6f}, eta_b = {eta_b:.6f} (dimensionless)")
print(f"eta_b, direct numerical solution = {eta_b_num:.5f}")
print(f"Dawson maximum D(y_b) = {dawsn(y_b):.6f}")
print(f"largest density error, Abel test = {abel_error:.1e} n0")
print(f"largest density error, two sources = {source_error:.1e} n0")
print(f"scaled half-width s_b = {s_b:.6f}")
print(f"nu L / c_s = {np.sqrt(2) * s_b:.6f}")
print(f"uniform source: scaled half-width = {uniform_position(y_b):.6f}")
print(f"edge density = {edge_density:.6f} n0")
print(f"edge flux = {flux:.6f} n0 c_s")
print(f"mean ion speed at edge = {mean_speed:.6f} c_s")
print(f"c_s^2 <v^-2> at edge = {inverse_square:.7f}")
print(f"edge curvature a = {curvature:.5f}")
print(f"free-flight charge excess at eta=1.5: {free_flight_excess:.5f} n0")
for ratio, low, high in zip(ratios, below, above):
    print(f"lambda_D/L={ratio:.6f}: excess at eta=0.5 {low:.3e} n0,"
          f" at 1.5 {high:.5f} n0")
print(f"example: Te = {Te:.1f} eV, n0 = {n0 * 1e-6:.1e} cm^-3")
print(f"half-width L = {L * 100:.1f} cm, pressure = {pressure:.1f} mTorr")
print(f"gas temperature = {gas_temperature:.0f} K")
print(f"gas density = {gas_density * 1e-6:.3e} cm^-3")
print(f"midplane-to-edge potential drop = {eta_b * Te:.3f} V")
print(f"c_s = {c_s / 1000:.3f} km/s")
print(f"mean ion speed at edge = {mean_speed * c_s / 1000:.3f} km/s")
print(f"ionization frequency nu = {nu:.3e} 1/s")
print(f"edge density = {edge_density * n0 * 1e-6:.3e} cm^-3")
print(f"ion flux = {ion_flux * 1e-4:.3e} cm^-2 s^-1")
print(f"ion current density = {ion_flux * e * 0.1:.4f} mA/cm^2")
print(f"needed ionization coefficient = {needed_rate * 1e6:.2e} cm^3/s")
print(f"rough ionization energy used = {threshold:.1f} eV")
print(f"rough Thomson coefficient = {thomson_rate * 1e6:.2e} cm^3/s")
print(f"Thomson / needed = {thomson_rate / needed_rate:.2f}")
print(f"Debye length = {debye * 1000:.4f} mm, over L = {debye / L:.5f}")
print(f"floating wall, full Maxwellian tail: eta = {eta_wall:.3f}, drop = {eta_wall * Te:.2f} V")
print(f"rough ion-neutral cross section = {cross_section * 1e4:.1e} cm^2")
print(f"ion mean free path = {mean_free_path * 100:.2f} cm")
print(f"mean ion path to edge = {mean_path * 100:.2f} cm")
print(f"fraction of ions that collide = {100 * (1 - survival):.1f} %")
print(f"Poisson solution: eta_b reached at x = {x_edge * 100:.3f} cm")
print(f"charge excess there = {100 * edge_excess:.2f} % of n_e")
print(f"distance from there to wall = {(x_wall - x_edge) * 1000:.2f} mm")
print(f"newborn-ion kT/Te = {const.k * gas_temperature / (e * Te):.5f}")
print("electrons with normal energy above wall drop = "
      f"{100 * erfc(np.sqrt(eta_wall)):.3f} %")
print("done: every assertion held")
```

It prints:

```
breakdown y_b = 0.924139, eta_b = 0.854033 (dimensionless)
eta_b, direct numerical solution = 0.85403
Dawson maximum D(y_b) = 0.541044
largest density error, Abel test = 1.1e-16 n0
largest density error, two sources = 3.4e-13 n0
scaled half-width s_b = 0.404562
nu L / c_s = 0.572136
uniform source: scaled half-width = 0.344439
edge density = 0.425695 n0
edge flux = 0.487111 n0 c_s
mean ion speed at edge = 1.144273 c_s
c_s^2 <v^-2> at edge = 1.0000000
edge curvature a = 0.47371
free-flight charge excess at eta=1.5: 0.07491 n0
lambda_D/L=0.040000: excess at eta=0.5 1.293e-02 n0, at 1.5 0.11764 n0
lambda_D/L=0.010000: excess at eta=0.5 1.295e-03 n0, at 1.5 0.09049 n0
lambda_D/L=0.002500: excess at eta=0.5 8.795e-05 n0, at 1.5 0.08030 n0
lambda_D/L=0.000625: excess at eta=0.5 5.532e-06 n0, at 1.5 0.07669 n0
example: Te = 7.0 eV, n0 = 1.0e+10 cm^-3
half-width L = 4.0 cm, pressure = 0.3 mTorr
gas temperature = 300 K
gas density = 9.656e+12 cm^-3
midplane-to-edge potential drop = 5.978 V
c_s = 4.112 km/s
mean ion speed at edge = 4.705 km/s
ionization frequency nu = 5.881e+04 1/s
edge density = 4.257e+09 cm^-3
ion flux = 2.003e+15 cm^-2 s^-1
ion current density = 0.3209 mA/cm^2
needed ionization coefficient = 6.09e-09 cm^3/s
rough ionization energy used = 15.8 eV
rough Thomson coefficient = 1.69e-08 cm^3/s
Thomson / needed = 2.77
Debye length = 0.1967 mm, over L = 0.00492
floating wall, full Maxwellian tail: eta = 5.398, drop = 37.79 V
rough ion-neutral cross section = 1.0e-14 cm^2
ion mean free path = 10.36 cm
mean ion path to edge = 2.18 cm
fraction of ions that collide = 18.5 %
Poisson solution: eta_b reached at x = 4.043 cm
charge excess there = 2.54 % of n_e
distance from there to wall = 2.27 mm
newborn-ion kT/Te = 0.00369
electrons with normal energy above wall drop = 0.102 %
done: every assertion held
```
